# Absorptive $\sigma_{xy}$: orbital polarisation, not spin flips

## 1. Conventions and the formula

- Fields $\propto e^{-i\omega t}$, $\omega>0$; SI units; electron charge $-e$; $J_i=\sigma_{ij}E_j$.
- Independent electrons at zero temperature, volume $V$. States $l$ occupied, $n$ empty, $\omega_{nl}=(E_n-E_l)/\hbar$.
- Collinear ferromagnet, spin axis $z$ along a fourfold axis of the fcc crystal. Hence $\sigma_{yy}=\sigma_{xx}$, $\sigma_{yx}=-\sigma_{xy}$.
- Kinetic momentum $\boldsymbol\pi=\mathbf p+\frac{\hbar}{4m_ec^2}\,\boldsymbol\tau\times\nabla U$, with $\boldsymbol\tau$ the Pauli matrices and $U$ the crystal potential energy. $\pi_\pm=\pi_x\pm i\pi_y$.

**Macroscopic power.** For $\mathbf E=E_0(1,\pm i)/\sqrt2$ the absorbed power density is

$$\tfrac12\mathrm{Re}(\mathbf E^*\!\cdot\sigma\mathbf E)=\tfrac12E_0^2\,(\mathrm{Re}\,\sigma_{xx}\mp\mathrm{Im}\,\sigma_{xy}).$$

**Microscopic power.** The coupling is $(e/m_e)\mathbf A\cdot\boldsymbol\pi$ with amplitude $\mathbf A=\mathbf E/(i\omega)$. The golden rule gives

$$\frac{\pi e^2E_0^2}{4\hbar\omega m_e^2V}\sum_{nl}|\langle n|\pi_\pm|l\rangle|^2\,\delta(\omega-\omega_{nl}).$$

Equate the two and take the difference of the two helicities:

$$\boxed{\mathrm{Im}\,\sigma_{xy}=\frac{\pi e^2}{4\hbar\omega m_e^2V}\sum_{nl}\left(|\langle n|\pi_-|l\rangle|^2-|\langle n|\pi_+|l\rangle|^2\right)\delta(\omega-\omega_{nl})}$$

This is the absorptive part of the Kubo formula. $\mathrm{Re}\,\sigma_{xx}$ has the same prefactor and the sum of the two squares.

Prefactor check: one electron in the ground state of an isotropic oscillator gives $\int_0^\infty\mathrm{Re}\,\sigma_{xx}\,d\omega=\pi e^2/(2m_eV)$, the f-sum rule.

## 2. Why both couplings are needed

**No spin-orbit coupling.** $H$ is real and diagonal in $S_z$. Complex conjugation $\mathcal K$ commutes with $H$, keeps the spin label, and gives $\mathcal K\pi_\pm\mathcal K^{-1}=-\pi_\mp$. Each pair $(l,n)$ has a partner $(\mathcal Kl,\mathcal Kn)$ of equal energies with the two squares exchanged. The sum vanishes.

**No exchange.** Spin-orbit coupling may be present. Full time reversal $\Theta=i\tau_y\mathcal K$ commutes with $H$, and $\Theta\pi_\pm\Theta^{-1}=-\pi_\mp$. The sum vanishes again.

So a nonzero $\mathrm{Im}\,\sigma_{xy}$ needs both. The symmetry argument does not say which transitions carry it.

## 3. Model for minority d → p transitions in fcc Ni

All of the following is assumed:

- At the k points considered, the d shell is filled and the p shell is empty.
- The d levels have no crystal-field splitting. The p levels have neither spin-orbit nor exchange splitting.
- In the matrix elements $\boldsymbol\pi=\mathbf p$, so the operator itself conserves spin.

With dimensionless $\mathbf L,\mathbf S$ and majority spin ↑,

$$H_d=E_d+\xi\,\mathbf L\cdot\mathbf S-\Delta S_z,\qquad \mathbf L\cdot\mathbf S=L_zS_z+\tfrac12(L_+S_-+L_-S_+).$$

The minority (↓) level without spin-orbit coupling lies at $E_d+\Delta/2$. Its transition energy is $E_0=E_p-E_d-\Delta/2$.

The Wigner–Eckart theorem fixes the weights for $d,m\to p,m\mp1$. With one common constant $P^2$,

$$|\langle p,m-1|\pi_-|d,m\rangle|^2=P^2(2+m)(1+m),$$
$$|\langle p,m+1|\pi_+|d,m\rangle|^2=P^2(2-m)(1-m).$$

| $m$ | $\pi_-$ weight | $\pi_+$ weight | difference | sum |
|---|---|---|---|---|
| 2 | 12 | 0 | 12 | 12 |
| 1 | 6 | 0 | 6 | 6 |
| 0 | 2 | 2 | 0 | 4 |
| −1 | 0 | 6 | −6 | 6 |
| −2 | 0 | 12 | −12 | 12 |

The difference is $6m$, the sum is $4+2m^2$, and the sums add up to 40.

Write $E=\hbar\omega$ and replace $\delta(E)$ by the Lorentzian $g(E)=(\gamma/\pi)/(E^2+\gamma^2)$. The quantity sought is $\rho=\mathrm{Im}\,\sigma_{xy}/\mathrm{Re}\,\sigma_{xx}$, both taken over minority-derived initial states. Prefactor and $P^2$ cancel in it.

## 4. Attempt — WRONG

> *Claim: light acts on the orbit, so it can sense the magnetisation only through transitions that flip the spin.*
>
> 1. Spin-conserving transitions ↓ → ↓ contribute $\sum_m6m\,g(E-E_0)=0$. Drop them.
> 2. The ladder terms mix majority character into the minority states:
> $$|m\downarrow\rangle+a_m|m-1,\uparrow\rangle,\qquad a_m=\frac{\xi}{2\Delta}\sqrt{6-m(m-1)}.$$
> 3. The admixture reaches p↑, a spin flip, with weight difference $6(m-1)a_m^2$. The sum is
> $$\sum_m6(m-1)a_m^2=-15\,\frac{\xi^2}{\Delta^2}.$$
> 4. Divide by the total weight 40:
> $$\rho=-\frac38\left(\frac{\xi}{\Delta}\right)^2\qquad\textbf{(wrong)}$$

## 5. Symptom

Delete the ladder terms and keep $\xi L_zS_z$. Now $S_z$ is conserved, no spin can flip, and the attempt yields $\rho=0$ at every photon energy.

Let $\gamma\to0$ in this reduced problem. The state $m=2$, ↓ has energy $E_d+\Delta/2-\xi$, so its line stands alone at $E_0+\xi$. By the table it absorbs through $\pi_-$ and not through $\pi_+$. Hence $\rho\to1$ there, without a single spin flip.

## 6. Faulty line

Step 1. The weights $6m$ do sum to zero, but the lines do not share one energy. The diagonal part $\xi L_zS_z$ with $S_z=-\tfrac12$ moves line $m$ to $E_0+\xi m/2$. The term thrown away is first order in $\xi$; the term kept is second order.

## 7. Mended derivation

**Minority channel.** With shifted lines,

$$\sum_m6m\,g\!\left(E-E_0-\tfrac12\xi m\right)=-3\xi\,g'(E-E_0)\sum_mm^2+\dots=-30\,\xi\,g'(E-E_0)+\dots$$

The denominator is $40\,g(E-E_0)$ to lowest order. With $x=E-E_0$,

$$\boxed{\rho=-\frac34\,\xi\,\frac{g'(x)}{g(x)}=\frac32\,\frac{\xi x}{x^2+\gamma^2}},\qquad \rho(x=\gamma)=\frac{3\xi}{4\gamma}.$$

At fixed $\Delta>0$ and $\gamma>0$, the ladder terms change weights by order $\xi^2/\Delta^2$ and energies by order $\xi^2/\Delta$. The linear term therefore belongs to spin-conserving transitions. Its source is the opposite energy shift of $+m$ and $-m$ orbitals.

**Majority channel.** Here $S_z=+\tfrac12$, and line $m$ lies at $E_0+\Delta-\xi m/2$. Both channels together give

$$-30\,\xi\left[g'(E-E_0)-g'(E-E_0-\Delta)\right].$$

The two spins carry opposite orbital polarisation. Exchange keeps their spectra from cancelling.

**Check to all orders in the couplings.** Summed over the p shell, the helicity difference is the operator $6P^2L_z$. For sharp lines, the second moment of the difference spectrum about $E_p-E_d$, divided by $6P^2$, is

$$\mathrm{Tr}\left[L_z(\xi\,\mathbf L\cdot\mathbf S-\Delta S_z)^2\right]=-10\,\xi\Delta.$$

It vanishes if either coupling is absent. In the cross term $S_\pm$ anticommutes with $S_z$, so the ladder terms drop out and $L_zS_z$ supplies the whole result. The $\xi^2$ term vanishes by time reversal.

## 8. Size of the error

**Inputs.** The compiled spin moment of fcc Ni is $\mu=$ 0.57 $\mu_B$ per atom (M. Ekholm 2018). Assumed: $\Delta=I\mu/\mu_B$ with $I=$ 1 eV, $\xi=$ 80 meV, and $\gamma=$ 0.3 eV. Then $\Delta=$ 0.570 eV. All values of $\rho$ below are the model's.

**Diagonalisation.** $H_d$ couples $|m\downarrow\rangle$ to $|m-1,\uparrow\rangle$ and to no other state. With

$$R_m=\sqrt{\left[\Delta+\xi(\tfrac12-m)\right]^2+\xi^2\left[6-m(m-1)\right]},$$

the minority-derived state has

$$E_m=E_d-\frac{\xi}{4}+\frac{R_m}{2},\qquad s_m=\frac12\left[1-\frac{\Delta+\xi(\frac12-m)}{R_m}\right],$$

where $s_m$ is its ↑ weight. Thus $\langle L_z\rangle=m-s_m$, and

$$\rho=\frac{\sum_m6(m-s_m)\,g(E-E_p+E_m)}{\sum_m\left[(4+2m^2)(1-s_m)+(4+2(m-1)^2)s_m\right]g(E-E_p+E_m)}.$$

The spin-flip part of the numerator is $\sum_m6(m-1)s_m\,g(E-E_p+E_m)$.

At $E=E_0+\gamma$:

| result | $\rho$ |
|---|---|
| attempt, $-\frac38(\xi/\Delta)^2$ | −0.00739 |
| mended, linear in $\xi$ | 0.200 |
| mended, $H_d$ diagonalised | 0.164 |
| spin-flip part of the diagonalised result | −0.00134 |

- The attempt has the wrong sign.
- Its magnitude is too small by a factor of 22 against the diagonalised model. Against the linear formula the factor is $2\Delta^2/(\xi\gamma)=$ 27.
- Spin-flip transitions amount to 0.81 % of the diagonalised result in magnitude, and they oppose it.
- The scaling is wrong too: doubling $\xi$ doubles the linear result, whereas the attempt predicts a factor of 4.